# Chebyshev and Lanczos evaluation of the exponential in real-time Kohn--Sham steps: test program

```python
# Result under test (Hartree atomic units). H Hermitian, spectrum in [lo,hi], c=(hi+lo)/2,
# a=(hi-lo)/2, X=(H-c)/a, R=a*dt, |v|=1.
# Chebyshev: exp(-iH dt) = exp(-ic dt) sum_n (2-delta_n0)(-i)^n J_n(R) T_n(X); with N>R terms
#   error <= E(N) = 2 exp(R sinh(al) - N al)/(1-exp(-al)), cosh(al)=N/R.
# Any polynomial of degree <N has sup error >= L(N), L^2 = 1 - J_0^2 - 2 sum_{n=1}^{N-1} J_n^2.
# Lanczos, m vectors V, tridiagonal T (diagonal al, off-diagonal be): psi = V exp(-i dt T) e1,
#   error <= 2E(m), error <= be_m int_0^dt |e_m^T exp(-isT) e1| ds <= be_1..be_m dt^m/m!,
#   be_1..be_m <= 2 (a/2)^m.
# Example: 1D two-electron soft-Coulomb model, exact exchange, grid, momentum kick.
import numpy as np, mpmath as mp
from scipy.special import jv, gammaln
from scipy.linalg import eigh_tridiagonal
from scipy.integrate import simpson, solve_ivp
from scipy.constants import physical_constants as pc

FLOOR = 1e-12  # rounding level of double-precision reference states
phase = lambda n: np.array([1, -1j, -1, 1j])[np.asarray(n) % 4]  # (-i)^n
def E_bound(N, R):
    al = np.arccosh(N / R)
    return 2 * np.exp(R * np.sinh(al) - N * al) / (1 - np.exp(-al))
def N_apriori(R, eps):
    N = int(R) + 1
    while E_bound(N, R) > eps: N += 1
    return N
def L_bound(N, R):
    return np.sqrt(1 - jv(0, R)**2 - 2 * np.sum(jv(np.arange(1, N), R)**2))
def sup_error(R, N, J, M=32768):
    arr = np.zeros(M, complex); n = np.arange(N)
    arr[n] = phase(n) * J[:N]; arr[-n[1:]] = arr[n[1:]]
    th = 2 * np.pi * np.arange(M) / M
    return np.max(abs(np.exp(-1j * R * np.cos(th)) - M * np.fft.ifft(arr)))
first = lambda e, eps: 1 + int(np.nonzero(np.asarray(e) <= eps)[0][0])

# ---------- scalar tests ----------
g, wg = np.polynomial.legendre.leggauss(600); th = np.pi * (g + 1) / 2
for n in range(91):
    quad = np.sum(wg * np.exp(-50j * np.cos(th)) * np.cos(n * th)) / 2
    assert abs(quad - phase(n) * jv(n, 50.)) < 1e-12
for R in (2., 10., 50., 800.):
    n = np.arange(int(R) + 1, int(R) + 101); al = np.arccosh(n / R)
    assert np.all(abs(jv(n, R)) <= np.exp(-n * (al - np.tanh(al))) * (1 + 1e-9))
    n = np.arange(0, int(R) + 101)
    assert np.all(abs(jv(n, R)) <= np.exp(n * np.log(R / 2) - gammaln(n + 1)) * (1 + 1e-9))
al = np.arccosh(70 / 50); z = 2 * np.pi * np.arange(512) / 512 - 1j * al
assert abs(np.mean(np.exp(50j * np.sin(z) - 70j * z)) / float(mp.besselj(70, 50)) - 1) < 1e-10
al = mp.acosh(mp.mpf(10100) / 10000)
assert abs(10100 * (al - mp.tanh(al)) / (2 * mp.sqrt(2) / 3 * 100**1.5 / 100) - 1) < 2e-3
assert abs(mp.besselj(201, 5) / mp.besselj(200, 5) * 402 / 5 - 1) < 1e-3
n = np.arange(-150, 151)
assert abs(np.sum(jv(n, 50.)**2 * np.exp(0.7j * n)) - jv(0, 100 * np.sin(0.35))) < 1e-12
print("Bessel coefficients, R=50 (dimensionless): n, |J_n|, contour bound, (R/2)^n/n!")
for n in (30, 50, 60, 70, 80, 90):
    al = np.arccosh(max(n / 50, 1.))
    print(f"  {n} {abs(jv(n,50.)):.3e} {np.exp(-n*(al-np.tanh(al))):.3e} "
          f"{np.exp(n*np.log(25)-gammaln(n+1)):.3e}")
eps_s = 1e-8; excess = []
print(f"sup error {eps_s:.0e}: R, N needed, N a priori, N-R, estimate (3L)^(2/3)R^(1/3)/2")
for R in (100, 800, 6400):
    J = jv(np.arange(R + 400), float(R)); N = R + 1
    while sup_error(R, N, J) > eps_s: N += 1
    est = 0.5 * (3 * np.log(1 / eps_s))**(2 / 3) * R**(1 / 3)
    assert N <= N_apriori(R, eps_s) and 0.8 < (N - R) / est < 1.05
    excess.append(N - R); print(f"  {R} {N} {N_apriori(R,eps_s)} {N-R} {est:.1f}")
expo = np.log(excess[2] / excess[1]) / np.log(8); assert abs(expo - 1 / 3) < 0.025
print(f"measured exponent of N-R versus R: {expo:.3f}")
ch = np.polynomial.chebyshev; xx = np.cos(np.linspace(0, np.pi, 4001))
pin = (ch.chebval(xx, ch.chebinterpolate(lambda t: np.cos(50 * t), 39))
       - 1j * ch.chebval(xx, ch.chebinterpolate(lambda t: np.sin(50 * t), 39)))
e_int = np.max(abs(pin - np.exp(-50j * xx))); e_tr = sup_error(50, 40, jv(np.arange(40), 50.))
assert min(e_int, e_tr) >= L_bound(40, 50.)
print(f"R=50 N=40: L={L_bound(40,50.):.4f}, truncation {e_tr:.4f}, interpolation {e_int:.4f}")
L2 = L_bound(3200, 6400.)**2; assert abs(L2 - 2 / np.pi * np.arccos(.5)) < 5e-3
print(f"R=6400 N=3200: L^2={L2:.4f}, arcsine limit {2/np.pi*np.arccos(.5):.4f}")

# ---------- algorithms ----------
def lanczos(app, v, m, reorth=True):
    V = np.zeros((len(v), m + 1), complex); V[:, 0] = v; al = np.zeros(m); be = np.zeros(m)
    for j in range(m):
        w = app(V[:, j]) - (be[j - 1] * V[:, j - 1] if j else 0)
        al[j] = np.vdot(V[:, j], w).real; w = w - al[j] * V[:, j]
        if reorth:
            for _ in range(2): w = w - V[:, :j + 1] @ (V[:, :j + 1].conj().T @ w)
        be[j] = np.linalg.norm(w); V[:, j + 1] = w / be[j]
    return V, al, be
tri = lambda al, be, m: np.diag(al[:m]) + np.diag(be[:m - 1], 1) + np.diag(be[:m - 1], -1)
def krylov(V, al, be, m, dt):
    w, S = np.linalg.eigh(tri(al, be, m)); s = np.linspace(0, dt, 401)
    defect = abs(np.exp(-1j * np.outer(s, w)) @ (S[-1] * S[0]))
    return V[:, :m] @ (S @ (np.exp(-1j * dt * w) * S[0])), be[m - 1] * simpson(defect, x=s), w
def chebyshev(app, v, dt, nmax, lo, hi):
    c, a = (hi + lo) / 2, (hi - lo) / 2; X = lambda u: (app(u) - c * u) / a
    p0, p1 = v, X(v); acc = jv(0, a * dt) * v; out = [acc]
    for n in range(1, nmax):
        acc = acc + 2 * phase(n) * jv(n, a * dt) * p1; out.append(acc); p0, p1 = p1, 2 * X(p1) - p0
    return np.exp(-1j * c * dt) * np.array(out)
def exp_tri(d, o, v, dt):
    w, S = eigh_tridiagonal(d, o); return S @ (np.exp(-1j * dt * w) * (S.T @ v))
def tri_apply(d, o):
    def app(u):
        r = d * u; r[1:] += o * u[:-1]; r[:-1] += o * u[1:]; return r
    return app
oc = np.full(399, .5); oc[0] = 2**-.5; e1 = np.zeros(400, complex); e1[0] = 1
ex = exp_tri(np.zeros(400), oc, e1, 50.); Kc = lanczos(tri_apply(np.zeros(400), oc), e1, 60)
for m in (20, 40, 60):
    ek = np.linalg.norm(krylov(*Kc, m, 50.)[0] - ex)
    assert abs(np.linalg.norm(ex[m:]) - L_bound(m, 50.)) < 1e-10 and ek >= L_bound(m, 50.)
    print(f"Chebyshev chain R=50 m={m}: L={L_bound(m,50.):.3e}, Krylov error {ek:.3e}")

# ---------- model Kohn-Sham Hamiltonian ----------
h, kick, eps = 0.1, 0.5, 1e-10
x = np.linspace(-20, 20, 401); W = 1 / np.sqrt((x[:, None] - x)**2 + 1)
off = np.full(400, -0.5 / h**2); vext = -2 / np.sqrt(x**2 + 1)
vks = lambda u: vext + W @ abs(u)**2   # Hartree plus exchange = v_H/2, u of unit Euclidean norm
v = vext.copy()
for it in range(300):
    phi = eigh_tridiagonal(1 / h**2 + v, off, select='i', select_range=(0, 0))[1][:, 0]
    res = np.max(abs(vks(phi) - v)); v = 0.5 * (v + vks(phi))
    if res < 1e-11: break
assert res < 1e-11
H = tri_apply(1 / h**2 + v, off); En, U = eigh_tridiagonal(1 / h**2 + v, off)
lo, hi = v.min(), 2 / h**2 + v.max(); c, a = (hi + lo) / 2, (hi - lo) / 2
assert lo <= En[0] and En[-1] <= hi and (En[-1] - En[0]) / (hi - lo) > 0.99
rng = np.random.default_rng(1); rnd = rng.normal(size=401) + 1j * rng.normal(size=401)
vecs = {"kicked": phi * np.exp(1j * kick * x), "random": rnd / np.linalg.norm(rnd)}
exact = lambda u, dt: U @ (np.exp(-1j * dt * En) * (U.T @ u))
print(f"grid: {len(x)} points, h={h} bohr, kick={kick} 1/bohr, tolerance {eps:.0e}")
print(f"true spectrum {En[0]:.4f} to {En[-1]:.4f} Ha; Gershgorin {lo:.4f} to {hi:.4f} Ha")
print(f"c={c:.4f} Ha, a={a:.4f} Ha = {a*pc['Hartree energy in eV'][0]:.0f} eV")
for k, u in vecs.items():
    print(f"{k}: spectral weight above 50 Ha = {np.sum(abs(U.T@u)[En>50]**2):.2e}")

u = vecs["random"]; m = 12; V, al, be = lanczos(H, u, m); Ts = (tri(al, be, m) - c * np.eye(m)) / a
pw = lambda k: U @ (((En - c) / a)**k * (U.T @ u))
kp = lambda k: V[:, :m] @ np.linalg.matrix_power(Ts, k)[:, 0]
assert np.linalg.norm(pw(m - 1) - kp(m - 1)) < 1e-12
assert abs(np.linalg.norm(pw(m) - kp(m)) / np.prod(be / a) - 1) < 1e-7
psi, _, ritz = krylov(V, al, be, m, 0.5)
assert abs(np.linalg.norm(np.prod(En[:, None] - ritz, 1) * (U.T @ u)) / np.prod(be) - 1) < 1e-8
assert abs(np.linalg.norm(psi) - 1) < 1e-12 and abs(np.vdot(psi, H(psi)) - np.vdot(u, H(u))) < 1e-9
nc = np.linalg.norm(chebyshev(H, u, 0.5, m, lo, hi)[-1]); assert abs(nc - 1) > 1e-2
print(f"order 12, dt=0.5 au, random: norm Krylov {np.linalg.norm(psi):.6f}, Chebyshev {nc:.6f}")
hi2 = lo + 0.9 * (hi - lo); N2 = N_apriori((hi2 - lo) / 4, eps)
ebad = np.linalg.norm(chebyshev(H, u, 0.5, N2, lo, hi2)[-1] - exact(u, 0.5)); assert ebad > 1
print(f"width underestimated by 10%, dt=0.5 au, N={N2}: error {ebad:.2e}")

au_as = pc['atomic unit of time'][0] * 1e18; rate = []
for dt in (0.02, 0.1, 0.5):
    R = a * dt; Na = N_apriori(R, eps); mm = Na + 15; got = {}
    rate.append((Na - 1) / dt)
    print(f"dt={dt} au = {dt*au_as:.2f} as, R={R:.3f}, N a priori={Na}, "
          f"(N-1)/dt={rate[-1]:.0f} per au")
    for k, u in vecs.items():
        ref = exact(u, dt); ec = np.linalg.norm(chebyshev(H, u, dt, mm, lo, hi) - ref, axis=1)
        assert all(ec[N - 1] <= E_bound(N, R) + FLOOR for N in range(int(R) + 1, mm + 1))
        need = {}
        for ro in (True, False):
            V, al, be = lanczos(H, u, mm, ro); ek, ed = [], []
            for m in range(1, mm + 1):
                psi, d, ritz = krylov(V, al, be, m, dt); ek.append(np.linalg.norm(psi - ref)); ed.append(d)
                lp = np.sum(np.log(be[:m]))
                assert ek[-1] <= 1.01 * d + FLOOR   # 1 percent for quadrature of the modulus
                assert d <= 1.000001 * np.exp(lp + m * np.log(dt) - gammaln(m + 1)) + FLOOR
                if ro:
                    assert lp <= np.log(2) + m * np.log(a / 2)
                    assert En[0] - 1e-9 <= ritz[0] and ritz[-1] <= En[-1] + 1e-9
                    assert m <= R or ek[-1] <= 2 * E_bound(m, R) + FLOOR
            need[ro] = (first(ek, eps), first(ed, eps), np.exp(np.sum(np.log(2 * be[:10] / a))))
        assert abs(need[True][0] - need[False][0]) <= 3
        term = u.copy(); acc = u.copy(); et = []
        for n in range(1, 251):
            et.append(np.linalg.norm(np.exp(-1j * c * dt) * acc - ref))
            if R < 20: assert et[-1] <= np.exp(n * np.log(R) - gammaln(n + 1)) + 1e-10
            term = -1j * dt * (H(term) - c * term) / n; acc = acc + term
        if R < 20:
            tay = str(first(et, eps)); assert first(et, eps) > first(ec, eps)
        else:
            tay = f"fails (final error {et[-1]:.1e})"; assert min(et) > eps and et[-1] > 1
        got[k] = (first(ec, eps), need[True][0])
        print(f"  {k}: Chebyshev N={got[k][0]}, Krylov m={need[True][0]}, stop rule m={need[True][1]},"
              f" plain m={need[False][0]}")
        print(f"    H per au: Cheb {(got[k][0]-1)/dt:.0f}, Krylov {got[k][1]/dt:.0f}; "
              f"inner products {2*got[k][1]}; Taylor N={tay}")
        if dt == 0.5: print(f"    be_1..be_10/(a/2)^10 = {need[True][2]:.2e}")
    assert abs(got["kicked"][0] - got["random"][0]) <= 3      # Chebyshev ignores smoothness
    assert abs(got["random"][1] - got["random"][0]) <= 4      # full spectrum: no Krylov gain
    assert got["kicked"][1] < got["random"][1]                # smooth state: Krylov gain
assert rate[0] > rate[1] > rate[2] > a

# ---------- error of freezing H: exponential midpoint versus the nonlinear equation ----------
u = vecs["kicked"]; rhs = lambda t, y: -1j * tri_apply(1 / h**2 + vks(y), off)(y); em = {}
for dt in (0.02, 0.04, 0.1, 0.5):
    ref = solve_ivp(rhs, (0, dt), u, method='DOP853', rtol=1e-12, atol=1e-14).y[:, -1]
    half = exp_tri(1 / h**2 + vks(u), off, u, dt / 2)
    em[dt] = np.linalg.norm(exp_tri(1 / h**2 + vks(half), off, u, dt) - ref)
    print(f"midpoint local error, dt={dt} au: {em[dt]:.2e}")
order = np.log2(em[0.04] / em[0.02]); assert abs(order - 3) < 0.15 and min(em.values()) > eps
print(f"measured local order of midpoint step: {order:.2f}")
print("all good")
```

Running it gives:

```
Bessel coefficients, R=50 (dimensionless): n, |J_n|, contour bound, (R/2)^n/n!
  30 4.843e-02 1.000e+00 3.270e+09
  50 1.214e-01 1.000e+00 2.594e+05
  60 1.049e-03 1.537e-02 9.041e+01
  70 4.694e-07 8.284e-06 5.990e-03
  80 2.805e-11 5.576e-10 9.560e-08
  90 3.434e-16 7.463e-15 4.392e-13
sup error 1e-08: R, N needed, N a priori, N-R, estimate (3L)^(2/3)R^(1/3)/2
  100 132 136 32 33.7
  800 862 872 62 67.3
  6400 6522 6546 122 134.7
measured exponent of N-R versus R: 0.326
R=50 N=40: L=0.6605, truncation 1.2024, interpolation 2.1598
R=6400 N=3200: L^2=0.6667, arcsine limit 0.6667
Chebyshev chain R=50 m=20: L=8.665e-01, Krylov error 1.214e+00
Chebyshev chain R=50 m=40: L=6.605e-01, Krylov error 9.134e-01
Chebyshev chain R=50 m=60: L=1.726e-03, Krylov error 1.938e-03
grid: 401 points, h=0.1 bohr, kick=0.5 1/bohr, tolerance 1e-10
true spectrum -0.7503 to 199.9009 Ha; Gershgorin -1.1903 to 199.9502 Ha
c=99.3799 Ha, a=100.5702 Ha = 2737 eV
kicked: spectral weight above 50 Ha = 7.74e-16
random: spectral weight above 50 Ha = 6.77e-01
order 12, dt=0.5 au, random: norm Krylov 1.000000, Chebyshev 0.313850
width underestimated by 10%, dt=0.5 au, N=77: error 1.20e+09
dt=0.02 au = 0.48 as, R=2.011, N a priori=15, (N-1)/dt=700 per au
  kicked: Chebyshev N=14, Krylov m=6, stop rule m=6, plain m=6
    H per au: Cheb 650, Krylov 300; inner products 12; Taylor N=18
  random: Chebyshev N=14, Krylov m=14, stop rule m=14, plain m=14
    H per au: Cheb 650, Krylov 700; inner products 28; Taylor N=18
dt=0.1 au = 2.42 as, R=10.057, N a priori=30, (N-1)/dt=290 per au
  kicked: Chebyshev N=28, Krylov m=15, stop rule m=15, plain m=15
    H per au: Cheb 270, Krylov 150; inner products 30; Taylor N=44
  random: Chebyshev N=28, Krylov m=28, stop rule m=28, plain m=28
    H per au: Cheb 270, Krylov 280; inner products 56; Taylor N=43
dt=0.5 au = 12.09 as, R=50.285, N a priori=83, (N-1)/dt=164 per au
  kicked: Chebyshev N=79, Krylov m=56, stop rule m=57, plain m=56
    H per au: Cheb 156, Krylov 112; inner products 112; Taylor N=fails (final error 1.1e+05)
    be_1..be_10/(a/2)^10 = 5.14e-09
  random: Chebyshev N=80, Krylov m=80, stop rule m=80, plain m=80
    H per au: Cheb 158, Krylov 160; inner products 160; Taylor N=fails (final error 3.5e+04)
    be_1..be_10/(a/2)^10 = 1.31e+00
midpoint local error, dt=0.02 au: 5.29e-08
midpoint local error, dt=0.04 au: 4.23e-07
midpoint local error, dt=0.1 au: 6.59e-06
midpoint local error, dt=0.5 au: 7.52e-04
measured local order of midpoint step: 3.00
all good
```
